Why Tungsten Polishing Stalls When the Oxidant Runs Out

**1. Definitions and conventions**

In a widely used picture, tungsten is polished by converting its surface to oxide and abrading the oxide. Consider a wafer under a pad, separated from it by a slurry layer of thickness H. The symbols are:

- u: oxidant concentration in the layer, divided by its value c0 in fresh slurry.
- h: oxide film thickness at one site; λ: the thickness that slows growth by a factor e.
- G = G0 u: film growth rate on bare metal, taken as first order in oxidant.
- ν: rate of abrasive contacts at one site.
- P: volume of oxide formed per volume of metal consumed.
- Ω: molar volume of tungsten; τ: residence time of slurry under the pad.
- R: removal rate, as metal thickness per time. The film rate is P R.

The model assumes that contacts are random in time, that each strips the film at its site, and that abrasives do not cut bare tungsten. The oxidant is hydrogen peroxide:

W + 3 H2O2 → WO3 + 3 H2O.

A stall means a rate below 5% of the steady rate with fresh feed. In this model depletion stalls polishing because the abrasives run out of oxide to remove. The film becomes thinner, not thicker. A thick, blocking film belongs to a different fault, treated in section 6.

The example uses round, rough parameters for an acidic peroxide slurry with an iron catalyst: H = 30 µm, c0 = 0.6 mol/L, τ = 5 s, ν = 20 s⁻¹, λ = 1 nm and G0 = 40 nm/s. The densities and molar masses of W and WO3 give Ω = 9.55 cm³/mol and P = 3.39.

**2. First contribution: film growth**

Between contacts the film hinders its own growth:

dh/dt = G exp(−h/λ).

Set y = exp(h/λ). Then dy/dt = (y/λ) dh/dt = (y/λ)(G/y) = G/λ, a constant. A freshly stripped site has h = 0 and y = 1, so at age a after the last contact

h(a) = λ ln(1 + G a/λ).

Young films grow as G a. Old films grow logarithmically.

**3. Second contribution: abrasion**

For random contacts, the probability that a site has escaped contact for a time a is exp(−νa), so ages have the density ν exp(−νa). The mean film is

⟨h⟩ = ∫₀^∞ ν exp(−νa) λ ln(1 + G a/λ) da.

Integrate by parts. The boundary term vanishes at both ends, which leaves

⟨h⟩ = ∫₀^∞ exp(−νa) G/(1 + G a/λ) da.

Define x = νλ/G and s = νa + x. Then 1 + G a/λ = s/x and da = ds/ν, so

⟨h⟩ = (G x/ν) exp(x) ∫ₓ^∞ exp(−s)/s ds = λ f(x),

f(x) = exp(x) E1(x),

where E1 is the exponential integral and G x/ν = λ was used. Contacts strike without regard to age, so they remove film at the rate ν⟨h⟩. Dividing by P converts this to metal:

R = ν⟨h⟩/P = νλ f(x)/P.

This also equals the mean growth rate divided by P, as the integrated-by-parts form shows after multiplication by ν. The formula holds at steady u, and also while u changes slowly compared with the film's renewal time 1/ν = 0.05 s. The depletion times found below are seconds.

There are two limits. Substituting s = x + t gives f(x) = ∫₀^∞ exp(−t)/(x + t) dt. Expanding 1/(x + t) for large x gives f ≈ 1/x − 1/x², hence

R ≈ (G/P)[1 − G/(νλ)] for G ≪ νλ.

This is the starved regime: the surface is nearly bare and the rate is set by oxidation. For small x, E1(x) ≈ −ln x − γ, with γ Euler's constant, so

R ≈ (νλ/P)[ln(G/(νλ)) − γ] for G ≫ νλ.

Here the film limits itself, and the rate depends mainly on how often it is stripped.

**4. Weighing oxidant against abrasion**

If ν and G are both multiplied by the same factor, x is unchanged and R is multiplied by that factor. The logarithmic sensitivities of R to ν and to u therefore sum to one, and can be read as weights.

Since E1′(x) = −exp(−x)/x, we have f′ = f − 1/x. At fixed ν, x varies as 1/u, so the oxidant weight is

d ln R/d ln u = −x f′/f = (1 − x f)/f.

The abrasion weight is one minus this. In the fed steady state derived in section 5, x = 0.782 and f = 0.701. The oxidant weight is then (1 − 0.782 × 0.701)/0.701 = 0.64, and the abrasion weight is 0.36. For large x, the next term of the series, f ≈ 1/x − 1/x² + 2/x³, gives an oxidant weight of about 1 − 1/x. The abrasion weight dies as 1/x.

The self-limiting film thus partly masks the beginning of depletion. The mean growth rate is an average of G/(1 + G a/λ). With respect to G this has first derivative 1/(1 + G a/λ)², which is positive, and second derivative −2(a/λ)/(1 + G a/λ)³, which is negative for a > 0. So R rises with u along a concave curve that starts at zero. Halving u in the layer from its fed value leaves 62% of the rate, not 50%. The protection fades as the film thins, and the rate then becomes proportional to what oxidant is left.

**5. Third contribution: oxidant transport**

Per unit wafer area the layer holds H c0 u of oxidant. Slurry exchange changes this at the rate H c0 (u_feed − u)/τ, and oxidation consumes 3R/Ω. Therefore

H c0 du/dt = H c0 (u_feed − u)/τ − 3R/Ω.

Dividing by H c0 gives

du/dt = (u_feed − u)/τ − R/S, S = Ω H c0/3.

S is the metal thickness that a layer full of fresh oxidant can convert. Here

S = (9.55 cm³/mol)(3.0×10⁻³ cm)(6.0×10⁻⁴ mol/cm³)/3 = 5.73×10⁻⁶ cm = 57.3 nm.

*Continued feed.* At steady state R = S(u_feed − u)/τ. The right side falls with u while R rises from zero, so they cross once. Below the crossing u increases, and above it u decreases, so the state is stable. There is no sudden switch to a second, stalled state. Since u is positive, R stays below S u_feed/τ.

With fresh feed the crossing is at u = 0.639. The supply side gives 57.3 nm × (1 − 0.639)/(5 s) = 4.14 nm/s, or 248 nm/min. Feed at 10% strength gives 33 nm/min, beneath its ceiling of 69 nm/min. That is 13% of the fed rate: slow, but not a stall as defined.

The stall rate is 12.4 nm/min, or 0.207 nm/s, and it occurs at u = 0.0182. The feed that would hold this rate is

u_feed = u + τR/S = 0.0182 + (5 × 0.207)/57.3 = 0.036.

In this example a permanent stall needs feed below about 4% of fresh strength.

*Trapped slurry.* If exchange stops, du/dt = −R/S. Integrating R = −S du/dt from the cut onwards gives

∫ R dt = S(u_cut − u_final) → S u_cut.

After a cut from the fed state, the metal still to be oxidized is 57.3 × 0.639 = 36.6 nm. The film already present holds another 0.70/3.39 = 0.21 nm of metal. This budget does not depend on the film growth law, provided oxidation continues until the peroxide is used up. It needs the stated stoichiometry, no other oxidant, no direct abrasion of metal and no other loss of peroxide.

The time to stall is the integral of S/R over u from 0.0182 to 0.639, which is 21.8 s. The film's lag behind u, neglected in this formula, adds about 0.1 s. Near the end R ≈ G0 u/P, so u decays exponentially at the rate

k = G0/(P S) = 40/(3.39 × 57.3) = 0.206 s⁻¹,

a time constant of 4.9 s.

The averaged theory was compared with a simulation of 2000 separate film sites, struck at random and sharing one oxidant stock. Ten seconds after the cut both gave u = 0.161 and 27.5 nm of metal removed. The metal figure includes about 0.1 nm that was held in the film at the cut and released as the film thinned.

*Oxidant-free slurry flowing through.* Now u_feed = 0 and washout competes with reaction. Dividing R dt by −du = (u/τ + R/S) dt gives

metal oxidized = ∫₀^(u_cut) R/(R/S + u/τ) du.

The result is 15.3 nm, with a stall after 9.7 s. The share of oxidant used on metal is (R/S)/(R/S + u/τ). It is 0.36 at the cut and rises towards k/(k + 1/τ) = 0.51, because R/u increases as u falls along a concave curve. The overall share, 15.3/36.6 = 0.42, lies between. Fresh abrasive keeps arriving, yet polishing stops sooner than in trapped slurry because the flow carries oxidant away.

**6. Two opposite ways to stop**

*Starvation.* At the stall the mean film has fallen from 0.70 nm to 0.035 nm. The latter is less than an atomic spacing, so it should be read as an average over sparse oxide, not as a uniform layer. Even the fed film is only a few atoms thick, so the smooth growth law is a rough description there too. Here x = 20 × 1/(40 × 0.0182) = 27.5, and the abrasion weight from the formula of section 4 is about 0.03; its leading term, 1/x, is 0.036. Quadrupling the contact rate at fixed u raises the rate by 44% in the fed state but by 2.6% at the stall. Under continued feed u then falls, and the steady gain is 26%.

If the contact rate is quadrupled at the moment the slurry is trapped, the same 36.6 nm can be oxidized, but the same stall rate is reached earlier, after 18.8 s instead of 21.8 s. Harder abrasion spends the stock faster. Restoring fresh feed at the stall brings the rate to 95% of its fed value in 9.0 s.

*Blocking.* Suppose instead that abrasion stops while u is held at 0.639. Starting from bare metal, G = 25.6 nm/s and after 10 s

h = λ ln(1 + 256) = 5.5 nm.

If the film does not dissolve, the oxidation rate is G/[P(1 + G t/λ)], which tends to λ/(P t). At 10 s it is 1.8 nm/min. The late rate no longer depends on the constant oxidant level at which the film grew. Metal is consumed slowly once either fault has developed, but a starved surface has almost no film and needs oxidant, while a blocked surface has a thick film and needs abrasion.

**7. Consequence for planarity**

Let high areas receive ν_h = 20 s⁻¹ contacts and recesses ν_l = 5 s⁻¹, under the same slurry. Recesses are assumed to cover too little area to affect u. Subtracting the starved-regime rates cancels their common term G/P:

R_h − R_l ≈ (G²/(λP)) (1/ν_l − 1/ν_h), for G ≪ ν_l λ.

In this limit the rate falls as u, but the difference that closes a step falls as u². In the example the local exponent of the difference is 0.85 in the fed state and 1.75 at the stall. Under uniform slurry, a starved surface oxidizes at nearly the same rate in high and low areas, and the abrasives remove that oxide even where contacts are less frequent.

In the example the step-closing rate drops from 115 to 1.0 nm/min, a factor of 110, while the removal rate drops by a factor of 20. The leading formula gives 1.4 nm/min at the stall, about a third too high, because G/(ν_l λ) is 0.15 there and higher terms still count.

With this contact ratio of four held fixed and recesses of negligible area, about 13 nm of step height in the metal can still be closed after slurry is trapped. At the outer surface it is about 12 nm, because the thicker film in the recesses thins away. A taller step remains under these conditions. The figure is not a general bound. It rises to about 21 nm for ν_l = 2 s⁻¹, and to about 18 nm if recesses cover half the area and the oxidant lasts longer. In a real step the ratio would approach one as the surface levels, which would reduce the closure.

**8. Weighing what was left out**

*Diffusion across the layer.* With D = 1.4×10⁻⁹ m²/s, take z = 0 at the pad, where there is no flux, and z = H at the wafer. Late in trapped slurry the wafer consumes oxidant according to −D ∂u/∂z = H k u. The slowest mode is u ∝ cos(qz/H) exp(−Dq²t/H²). Inserting it gives (Dq/H) sin q = H k cos q, or

q tan q = H²k/D = 0.132 ≡ B.

For small B, tan q ≈ q + q³/3 gives q² ≈ B(1 − B/3). The decay rate is then k(1 − B/3), about 4% below the well-mixed value. Resolving the diffusion moves the stall from 21.8 to 22.3 s. Mixing across a 30 µm layer is a minor effect here; a thicker layer raises B as H, because k itself falls as 1/H.

*Chemistry and temperature.* If peroxide also decomposes at an assumed 0.01 s⁻¹, the trapped stock oxidizes 34.2 nm instead of 36.6 nm. Cooling from 310 to 300 K, with an assumed barrier of 0.4 eV, multiplies film growth by 0.61. From the same starting u and to the same stall rate, the time becomes 29.3 s. For a given starting u, cooling alters the time, not the budget. A layer that was already cold while fed would hold more oxidant when exchange stopped, and so would have a larger budget.

*Contact details.* At the fed value of u, evenly spaced contacts would give 291 nm/min instead of 248 nm/min. If each contact left half the film, the rate would be about 178 nm/min, 28% lower. Once u readjusts under continued feed, the two steady rates are 278 and 190 nm/min.

*Other routes to removal.* If all dissolved oxygen in air-saturated, flowing slurry reacted with tungsten, it would support at most about 0.6 nm/min. Direct abrasion of metal at an assumed 2 nm/min is 0.8% of the fed rate but 16% of the stall rate. It sets a floor and adds to the budget. If it exceeded 12.4 nm/min, the total rate could never fall to the stall rate used here. Oxide dissolution at an assumed 2 nm/min is 0.24% of the fed film removal and about 5% of that at the stall. On a blocked surface it would cap the film at 6.6 nm and hold the metal rate at 0.59 nm/min, replacing the λ/(P t) decline after some tens of seconds. It removes oxide already formed and creates no new oxidant. It can consume peroxide if peroxo-tungstates form. One extra H2O2 per tungsten atom would lower S to 43 nm, the trapped budget to 24 nm and the time to stall to 16 s.

**9. The model beside a real polisher**

Peroxide at about 2% by weight and removal of a few hundred nm/min are in the rough range of tungsten polishing. The values of ν and λ were chosen to give such a rate and are not measurements. A production tool is fed continuously, so the trapped and oxidant-free cases represent supply faults or poorly refreshed regions, not normal running.

The picture of an oxide film that grows and is stripped is itself a simplification, and whether it fully accounts for measured tungsten removal is debated. The assumption of one uniform, well-mixed layer is also broken in practice. Pad pores and grooves hold extra slurry, and exchange varies across the wafer. If accessible pores doubled the effective H, S would double to 115 nm. For a cut at the same u, the remaining budget would double to 73 nm. Iron ions and water acting as oxidants are also left out and would add to the residual rate. The calculated times therefore indicate a scale of seconds to tens of seconds for these parameters. The full set of values is in the numerical output below.

Computed values

```
contact rate: 20 1/s
blocking length: 1 nm
bare film growth, fresh slurry: 40 nm/s
slurry layer: 30 um
fresh peroxide: 0.6 mol/L
residence time: 5 s
W molar volume: 9.55 cm3/mol
oxide/metal volume ratio: 3.391
full-layer metal budget S: 57.3 nm
fed oxidant fraction: 0.6391
fed x: 0.7824
fed metal rate: 248.2 nm/min
fed supply ceiling: 687.6 nm/min
fed logarithmic slope: 0.6437
rate ratio at half fed oxidant: 0.6197
fed mean film: 0.7012 nm
stall metal rate: 12.41 nm/min
stall oxidant fraction: 0.01815
stall mean film: 0.03506 nm
trapped: time to stall: 21.84 s
trapped: remaining metal budget: 36.62 nm
metal held in fed film: 0.2068 nm
trapped: tail time constant: 4.857 s
oxidant-free flow: time to stall: 9.743 s
oxidant-free flow: metal oxidized: 15.32 nm
10% feed: steady metal rate: 33.32 nm/min
10% feed: supply ceiling: 68.76 nm/min
restored feed: time to 95% rate: 9.03 s
4x contacts: fed rate gain: 1.444
4x contacts: stalled rate gain: 1.026
4x contacts: time to stall: 18.77 s
site simulation: oxidant at 10 s: 0.161
averaged theory: oxidant at 10 s: 0.161
site simulation: metal removed: 27.5 nm
averaged theory: metal removed: 27.5 nm
no abrasion 10 s: film: 5.548 nm
no abrasion 10 s: metal rate: 1.763 nm/min
recess contact rate: 5 1/s
fed step-closing rate: 114.7 nm/min
stalled step-closing rate: 1.042 nm/min
step closed after trapping: 13 nm
peroxide diffusivity: 1.4e-09 m2/s
diffusion parameter: 0.1324
with diffusion: tail time: 5.073 s
with diffusion: time to stall: 22.25 s
assumed peroxide decay: 0.01 1/s
with decay: metal oxidized: 34.21 nm
cooling case: 0.4 eV, 310 K to 300 K
cooling growth factor: 0.6071
with cooling: time to stall: 29.28 s
even contacts: fed-level rate: 291.4 nm/min
half stripping: fed-level rate: 178 nm/min
assumed dissolved oxygen: 0.27 mmol/L
dissolved oxygen rate ceiling: 0.6188 nm/min
assumed direct metal abrasion: 2 nm/min
direct abrasion / fed rate: 0.008058
assumed oxide dissolution: 2 nm/min
dissolution / fed film removal: 0.002377
```
